\section*{A Halved BET Area per Gram Does Not Prove Pore Blockage}

\section{Two powders with one reading}

A porous carbon has a BET area of $200\ \mathrm{m^2/g}$. After atomic layer deposition of NiO its area is $92.2\ \mathrm{m^2/g}$, less than half, although in the model that gives this number every pore is open from end to end. A second portion of the same carbon, with $44.7\%$ of its pores sealed, also reads $92.2\ \mathrm{m^2/g}$. The same reading thus belongs to an open powder and to a badly blocked one.

The explanation lies in the words ``per gram''. Let $A$ be the area that nitrogen can reach and $m$ the mass of the dry sample. The reported quantity is
\begin{equation}
S=\frac{A}{m}.
\end{equation}
A subscript 0 marks the uncoated powder. The same portion of carbon is followed throughout, with none lost or burnt, so a coating of mass $g$ per gram of carbon gives $m=(1+g)m_0$. Blockage means that empty pore space remains behind a seal which nitrogen cannot pass.

\subsection{The open powder}

Take long cylindrical pores of radius $r=10$ nm and total length $L$ per gram of carbon. Neglecting their ends, the initial area and pore volume per gram are
\begin{equation}
S_0=2\pi rL,\qquad V_0=\pi r^2L=\frac{S_0r}{2}.
\end{equation}
Here $V_0=(200\ \mathrm{m^2/g})(10^{-8}\ \mathrm{m})/2=1.00\ \mathrm{cm^3/g}$.

The coating doubles the mass, so $g=1$. With film density $\rho_f=6.7\ \mathrm{g/cm^3}$, its volume per gram of carbon is
\begin{equation}
v=\frac{g}{\rho_f}=\frac{1}{6.7}=0.149\ \mathrm{cm^3/g}.
\end{equation}
A dense, uniform film of thickness $t$ reduces the pore radius to $r-t$. The volume lost equals the film volume:
\begin{align}
v&=\pi L\left[r^2-(r-t)^2\right]
=V_0\left[1-\left(1-\frac tr\right)^2\right],\\
1-\frac tr&=\sqrt{1-\frac{v}{V_0}}.
\end{align}
The positive root is taken because an open pore has $t<r$. Wall area is proportional to radius at fixed length, so
\begin{equation}
\frac{A}{A_0}=\frac{2\pi L(r-t)}{2\pi Lr}
=\sqrt{1-\frac{v}{V_0}}=\sqrt{1-0.149}=0.922 .
\label{eq:pore}
\end{equation}
The film is $0.776$ nm thick. The new BET area is
\begin{equation}
S=S_0\frac{A/A_0}{1+g}=200\times\frac{0.922}{2}
=92.2\ \mathrm{m^2/g}.
\end{equation}
Added mass alone takes the reading from 200 to $100\ \mathrm{m^2/g}$. Narrowing of the open pores takes it from 100 to 92.2.

\subsection{The blocked powder}

Now let NiO form plugs at the pore mouths, with a mass gain of only $g_b=0.20$. A fraction $f$ of the equal pores is sealed and the rest stay bare, so $A/A_0=1-f$. Requiring the same reading gives
\begin{align}
\frac{1-f}{1+g_b}&=\frac{92.2}{200},\\
f&=1-1.20\times\frac{92.2}{200}=0.447 .
\end{align}
The plugs occupy $0.20/6.7=0.030\ \mathrm{cm^3}$ per gram of carbon. The sealed pores have a volume of $0.447\ \mathrm{cm^3}$, so the plugs fill $6.7\%$ of them and leave the remainder empty. This is blockage in the sense defined above.

Per gram of carbon the two powders differ plainly. The open one retains $184.5\ \mathrm{m^2}$ and the blocked one $110.7\ \mathrm{m^2}$. Their accessible pore volumes are $0.851$ and $0.553\ \mathrm{cm^3}$.

Pore volume per gram of \emph{coated sample} misleads in its turn. It is $0.851/2=0.425\ \mathrm{cm^3/g}$ for the open powder (from unrounded values) and $0.553/1.20=0.461\ \mathrm{cm^3/g}$ for the blocked one. The blocked powder appears the more porous because it carries less added mass.

\section{What the BET number contains}

The BET model gives an adsorption site holding $i\geq1$ layers the statistical weight $Cx^i$, and an empty site the weight 1. Here $x=p/p_0$ is the relative pressure and $C$ measures the extra binding of the first layer. If $n$ is the uptake per gram of sample and $n_m$ the monolayer capacity, the mean number of layers is
\begin{equation}
\frac{n}{n_m}=\frac{C\sum_{i\ge1}ix^i}{1+C\sum_{i\ge1}x^i}.
\end{equation}
For $0<x<1$ the sums are $x/(1-x)^2$ and $x/(1-x)$. Therefore
\begin{align}
\frac{n}{n_m}&=\frac{Cx/(1-x)^2}{1+Cx/(1-x)}
=\frac{Cx}{(1-x)[1+(C-1)x]},\\
\frac{x}{n(1-x)}&=\frac{1}{n_mC}+\frac{C-1}{n_mC}\,x .
\end{align}
The intercept and slope of this line add to $1/n_m$. With $\sigma=0.162\ \mathrm{nm^2}$ per nitrogen molecule, $S=n_mN_A\sigma$. Since $n$ was divided by the whole sample mass, so is $S$.

As a test of the open-pore result, wall area and film mass were found by counting grid points in the pore section. A layer-by-layer isotherm with $C=100$ was then fitted between $x=0.05$ and $0.30$. The fit also gave $92.2\ \mathrm{m^2/g}$.

\section{The general statement and its proof}

\textbf{Statement.} For a fixed portion of substrate:
\begin{enumerate}
\item The area ratio corrected for mass is
\begin{equation}
\frac{A}{A_0}=(1+g)\frac{S}{S_0}.
\label{eq:correct}
\end{equation}
\item Any ratio $q=S/S_0$ with $0<q<1$ can arise with no pore blocked, and can also arise with pores blocked. Hence $q$ alone decides neither way.
\item Let $V$ be the accessible pore volume after coating, per gram of substrate. If the skeleton is rigid and the coating is solid with volume $v$, the sealed empty volume satisfies
\begin{equation}
V_{\rm sealed}\ge V_0-V-v .
\label{eq:balance}
\end{equation}
A positive right-hand side therefore proves blockage within these assumptions.
\end{enumerate}

\textbf{Proof.} For the first part, divide $S=A/[(1+g)m_0]$ by $S_0=A_0/m_0$ and multiply by $1+g$.

For the second, take equal cylindrical pores. With a uniform film, Eq.~\eqref{eq:pore} gives $q=\sqrt{1-g/(\rho_fV_0)}/(1+g)$. This falls continuously from 1 at $g=0$ towards 0 as $g\to\rho_fV_0$, so every $q$ between 0 and 1 occurs while all pores are still open. For the blocked case, seal a fraction $f=1-q(1+g_b)$ of the same pores and leave the rest bare. As $g_b$ tends to zero, $f$ tends to $1-q>0$ while the plug volume tends to zero. A small enough $g_b$ therefore leaves empty space behind the plugs and gives the same $q$.

For the third, the original pore space is now accessible, filled by coating, or empty and sealed:
\begin{equation}
V_0=V+v_{\rm in}+V_{\rm sealed}.
\end{equation}
The coating inside the pores cannot exceed the whole coating, so $v_{\rm in}\le v$. Solving for $V_{\rm sealed}$ gives Eq.~\eqref{eq:balance}. $\square$

For the open powder the balance is $1.000-0.851-0.149=0$. For the blocked one it is $1.000-0.553-0.030=0.417\ \mathrm{cm^3/g}$, which the added solid cannot account for. A zero balance does not prove that all pores are open: coating on the outside of the grains makes $v_{\rm in}<v$ and can hide some sealed space.

\section{How shape changes the area}

On a flat wall, $t=v/S_0=0.746$ nm for the same mass gain, and the BET area is $100\ \mathrm{m^2/g}$. Equation~\eqref{eq:pore} approaches this case when $V_0\gg v$. At the other limit, $v\to V_0$, the pore closes and its area vanishes because solid has filled it.

Separate solid spheres behave differently. Their initial area per gram is $4\pi R^2/(4\pi R^3\rho_s/3)=3/(\rho_sR)$. With $\rho_s=2.0\ \mathrm{g/cm^3}$ and $S_0=200\ \mathrm{m^2/g}$ this gives $R=7.50$ nm. The mass of the shell relative to the core is
\begin{align}
g&=\frac{\rho_f}{\rho_s}\left[\left(1+\frac tR\right)^3-1\right],\\
\frac{A}{A_0}&=\left(1+\frac tR\right)^2
=\left(1+g\frac{\rho_s}{\rho_f}\right)^{2/3}.
\end{align}
For $g=1$ the absolute area \emph{rises} by a factor $1.190$, yet the BET area falls to $200\times1.190/2=119.0\ \mathrm{m^2/g}$. The fall is not universal. For small $g$,
\begin{equation}
\frac{S}{S_0}\simeq1+g\left(\frac{2\rho_s}{3\rho_f}-1\right),
\end{equation}
so a film lighter than two thirds of the core density at first raises the area per gram.

Contact between spheres works against the gain in area. If two cores touch, their centres are $2R$ apart, and the plane midway between them cuts a cap of height $t$ from each coated sphere. The hidden fraction of the coated surface is
\begin{equation}
\frac{2\pi(R+t)t}{4\pi(R+t)^2}=\frac{t}{2(R+t)} .
\end{equation}
For $g=1$ the film is $t=0.682$ nm thick and each contact hides $4.2\%$. At the same film thickness six contacts would hide $25\%$, which more than cancels the gain.

\section{Reading a real coated carbon}

The inputs are rough typical values for an oxide film on a wide-pored carbon. A carbon with a larger area or narrower pores needs its own numbers. At a rough growth of $0.05$ nm per cycle, the film needs about 16 cycles if growth starts without delay. Uniform growth is the assumption most open to doubt, since carbon with few reactive surface groups favours islands. Suppose separate hemispheres of radius $a$ cover a fraction $\theta=0.50$ of a nearly flat wall. Each replaces a base $\pi a^2$ by a surface $2\pi a^2$, so $A/A_0=1+\theta=1.50$. Equal film volume requires $2a\theta/3=0.746$ nm, or $a=2.24$ nm. Such roughness could hide the sealing of one third of the original area, because $1.50\times(2/3)=1$.

Micropores, less than about 2 nm wide, act in the opposite direction. Let them hold $20\%$ of the initial area and lose all of it, and assign the whole film to the remaining pores of 10 nm radius. Those pores have $V_0=0.80\ \mathrm{cm^3/g}$, so
\begin{equation}
\frac{A}{A_0}=0.80\sqrt{1-\frac{0.149}{0.80}}=0.722 .
\end{equation}
Area alone cannot say whether the micropores were filled or sealed. A corrected area below the open-pore prediction is thus a reason to examine the volume balance, not a proof of blockage. For micropores the balance may not settle the matter either. Cylindrical ones of radius up to 1 nm with $40\ \mathrm{m^2/g}$ of area hold at most $40\times10^{-9}/2\ \mathrm{m^3/g}=0.02\ \mathrm{cm^3/g}$, about $2\%$ of the total pore volume, which measurement error can hide.

Two other corrections are smaller here. A $30\%$ spread of pore radii, at fixed initial area, pore volume and mass gain, changes $0.922$ to $0.915$. Placing the nitrogen centres about $0.18$ nm from the wall gives $0.921$.

Measurement scatter matters more. Independent relative errors of $3\%$ in each BET area and $1\%$ in the mass ratio combine to $\sqrt{3^2+3^2+1^2}\,\%=4.4\%$. The $7.8\%$ loss from pore narrowing is less than twice that error. There is also a possible systematic error, because $\sigma$ has been taken as equal on carbon and on oxide. If a nitrogen molecule occupies only $0.135\ \mathrm{nm^2}$ on a polar oxide surface, using $0.162\ \mathrm{nm^2}$ overstates the coated area by $20\%$.

Pore condensation does not disturb the BET fit in these wide pores. Liquid of surface tension $\gamma$ and molar volume $V_m$ fills a core of radius $r_c$ when the cost of condensing below saturation equals the surface energy released. Per unit length,
\begin{equation}
-\frac{\pi r_c^2}{V_m}R_gT\ln x=2\pi r_c\gamma
\quad\Longrightarrow\quad
x=\exp\left(-\frac{2\gamma V_m}{r_cR_gT}\right),
\end{equation}
where $R_g$ is the gas constant. With a $0.7$ nm adsorbed film, $r_c=10-0.776-0.7=8.5$ nm. For $\gamma=8.9$ mN/m, $V_m\approx35\ \mathrm{cm^3/mol}$ and $T=77$ K, the equilibrium condensation pressure is $x\approx0.89$, well above the fitting limit of $0.30$. The adsorbed film is nearer $1.2$ nm thick at such a high pressure, but this still gives $x\approx0.89$. Delayed filling during adsorption would lie higher still. Much narrower pores can fail this condition.

The mass gain must be measured with the same care as the area. Weighing before and after suffices if no powder is lost and the carbon does not oxidise. Otherwise the coating mass fraction $w$ gives $1+g=1/(1-w)$, referred to the carbon still present; $w=0.50$ means a doubled mass. Burning off the carbon in air can supply $w$ if the residue is pure NiO. The film density does not enter Eq.~\eqref{eq:correct}, but it does enter the volume balance, where a porous or less dense film needs its own value of $v$. The numerical output lists the main values.

\section*{Calculated quantities}
\begin{verbatim}
Initial BET area: 200.0 m2/g
Initial pore radius: 10.0 nm
Film density: 6.7 g/cm3
Carbon skeletal density: 2.0 g/cm3
Film mass per carbon mass: 1.00 g/g
Film mass fraction: 0.50
N2 molecular area: 0.162 nm2
BET constant: 100
Flat-wall film thickness: 0.746 nm
Flat-wall final BET area: 100.0 m2/g
Initial pore volume: 1.000 cm3/g carbon
Film volume: 0.149 cm3/g carbon
Pore film thickness: 0.776 nm
Rough growth per cycle: 0.05 nm
Rough cycles without delay: 16
Open-pore area ratio A/A0: 0.922
Open-pore area: 184.5 m2/g carbon
Open-pore final BET area: 92.2 m2/g sample
Grid plus BET-fit final area: 92.2 m2/g sample
Plugged-sample mass gain: 0.20 g/g carbon
Fraction of pores sealed: 0.447
Plug fill of sealed pores: 0.067
Plugged final BET area: 92.2 m2/g sample
Plugged accessible area: 110.7 m2/g carbon
Open sample pore volume: 0.851 cm3/g carbon
Plugged sample pore volume: 0.553 cm3/g carbon
Open volume per sample: 0.425 cm3/g sample
Plugged volume per sample: 0.461 cm3/g sample
Solid sphere radius: 7.50 nm
Sphere film thickness: 0.682 nm
Sphere area ratio A/A0: 1.190
Sphere final BET area: 119.0 m2/g sample
Sphere area lost per contact: 4.2 %
Pore-radius relative spread: 30 %
Area ratio with radius spread: 0.915
N2 centre standoff: 0.177 nm
Area ratio with N2 standoff: 0.921
Assumed micropore area share: 20 %
Mesopore film in that case: 0.981 nm
Area ratio with micropores filled: 0.722
Island surface coverage: 50 %
Island radius: 2.24 nm
Flat-wall island area ratio: 1.500
Error of each BET area: 3 %
Error of mass ratio: 1 %
Error of corrected area ratio: 4.4 %
N2 temperature: 77 K
N2 surface tension: 8.9 mN/m
N2 liquid molar volume: 34.7 cm3/mol
Adsorbed film at condensation: 0.7 nm
Condensation pressure p/p0: 0.893
Upper BET-fit pressure p/p0: 0.30
\end{verbatim}
